# KKR-ASA structure constants and the canonical fcc d band: a numerical check

```python
# Canonical structure constants (zero interstitial kinetic energy).
# K_L=(r/w)^(-l-1) Y_L, J_L=(r/w)^l Y_L/(2(2l+1)), real Y_L without Condon-Shortley phase,
# K_L(r-R) = -sum_L' J_L'(r-R') S_{R'L',RL}.  Claim for R-R' = d z (m means |m|):
# S = (-1)^(l+m+1) 2 sqrt((2l+1)(2l'+1)) (l+l')!/sqrt((l+m)!(l-m)!(l'+m)!(l'-m)!) (w/d)^(l+l'+1)
# i.e. ss=-2(w/d), pp=6(w/d)^3(2,-1), dd=10(w/d)^5(-6,4,-1).  w: length scale, d: bond length.
# P_l = 2(2l+1)(D+l+1)/(D-l): potential function, D logarithmic derivative at w.
# Example: unhybridised fcc canonical d bands, E = C + Delta*S, Delta = 1/(mu w^2) Ry.
import numpy as np, sympy as sp
from math import factorial as fac, sqrt, pi, gamma
from scipy.special import lpmv, spherical_jn, gammaincc
from scipy.optimize import brentq
from scipy.constants import physical_constants

def s_axial(lp, l, m, wd=1.0):
    m = abs(m)
    return ((-1)**(l+m+1)*2*sqrt((2*l+1)*(2*lp+1))*fac(l+lp)
            / sqrt(fac(l+m)*fac(l-m)*fac(lp+m)*fac(lp-m))*wd**(l+lp+1))

def plm(l, m, c):
    return (-1)**m*lpmv(m, l, c)

def real_y(l, m, v):
    v = np.asarray(v, float)
    c = v[..., 2]/np.linalg.norm(v, axis=-1)
    ph = np.arctan2(v[..., 1], v[..., 0])
    a = abs(m)
    y = sqrt((2*l+1)*fac(l-a)/(4*pi*fac(l+a)))*plm(l, a, c)
    return y if m == 0 else y*sqrt(2)*(np.cos(a*ph) if m > 0 else np.sin(a*ph))

# ---- symbolic derivative identities, checked at a generic point
x, y, z = sp.symbols('x y z', real=True)
pt = (0.7, -0.4, 0.9)
r0 = sqrt(sum(c*c for c in pt)); c0 = pt[2]/r0; ph0 = np.arctan2(pt[1], pt[0])
dplus = lambda f: sp.diff(f, x) + sp.I*sp.diff(f, y)
val = lambda f: complex(sp.lambdify((x, y, z), f, 'numpy')(*pt))
g = 1/sp.sqrt(x*x+y*y+z*z)
for m in range(5):
    h = g
    for l in range(m, 5):
        assert abs(val(h)-(-1)**l*fac(l-m)*plm(l, m, c0)*np.exp(1j*m*ph0)/r0**(l+1)) < 1e-10
        if l < 4:
            h = sp.diff(h, z)
    if m < 4:
        g = dplus(g)
u = 2*pi*np.arange(40)/40
for n in range(9):
    h = sp.expand(sum(c*z**k*(x*x+y*y+z*z)**((n-k)//2)
                      for (k,), c in sp.Poly(sp.legendre(n, z), z).terms()))
    for m in range(n+1):
        if n-m >= m:
            assert abs(val(h)-(-1)**m*r0**(n-m)*plm(n-m, m, c0)*np.exp(1j*m*ph0)) < 1e-8
        else:
            assert h == 0
        h = sp.expand(dplus(h))
        lap = np.mean((pt[2]+1j*pt[0]*np.cos(u)+1j*pt[1]*np.sin(u))**n*np.exp(1j*m*u))
        assert abs(lap-1j**m*fac(n)/fac(n+m)*r0**n*plm(n, m, c0)*np.exp(1j*m*ph0)) < 1e-10

# ---- Wronskian, potential function, free-electron slope dP/dE = w^2 at D=-l-1
r, ws, Ds, Ps = sp.symbols('r w D P', positive=True)
wt = 1.7
for l in range(4):
    K = (r/ws)**(-l-1); J = (r/ws)**l/(2*(2*l+1))
    assert sp.simplify(r**2*(J*sp.diff(K, r)-sp.diff(J, r)*K)+ws/2) == 0
    f = K-sp.Symbol('p')*J
    sol = sp.solve((r*sp.diff(f, r)-Ds*f).subs(r, ws), sp.Symbol('p'))[0]
    assert sp.simplify(sol-2*(2*l+1)*(Ds+l+1)/(Ds-l)) == 0
    root = lambda t: t*spherical_jn(l, t, True)+(l+1)*spherical_jn(l, t)
    grid = np.linspace(0.5, 7, 131)
    i = np.where(np.diff(np.sign(root(grid))) != 0)[0][0]
    xc = brentq(root, grid[i], grid[i+1], xtol=1e-14)
    def pot(E):
        t = sqrt(E)*wt
        D = t*spherical_jn(l, t, True)/spherical_jn(l, t)
        return 2*(2*l+1)*(D+l+1)/(D-l)
    C = (xc/wt)**2
    slope = (pot(C+1e-4)-pot(C-1e-4))/2e-4
    assert abs(slope/wt**2-1) < 1e-6
    print(f"free electrons l={l}: centre x=kw = {xc:.4f}, (dP/dE)/w^2 = {slope/wt**2:.6f}")

# ---- S from its definition: project K on a sphere around R'
LM = [(l, m) for l in range(5) for m in range(-l, l+1)]
ct, gw = np.polynomial.legendre.leggauss(60)
ph = 2*pi*(np.arange(96)+0.5)/96
st = np.sqrt(1-ct**2)
nv = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)),
               np.outer(ct, np.ones(96))], -1).reshape(-1, 3)
wq = np.repeat(gw, 96)*2*pi/96
Yg = np.array([real_y(l, m, nv) for l, m in LM])
assert np.abs((Yg*wq)@Yg.T-np.eye(25)).max() < 1e-12
w, d = 1.3, 2.1
def project(bond, rad):
    v = rad*nv-np.asarray(bond)
    rr = np.linalg.norm(v, axis=1)
    Kg = np.array([(rr/w)**(-l-1)*real_y(l, m, v) for l, m in LM])
    return np.array([-2*(2*l+1)*(w/rad)**l for l, m in LM])[:, None]*((Yg*wq)@Kg.T)
closed = np.array([[s_axial(lp, l, m, w/d) if m == mp else 0.0 for l, m in LM] for lp, mp in LM])
for rad in (0.3*d, 0.5*d):
    assert np.abs(project([0, 0, d], rad)-closed).max() < 1e-9
Sz = project([0, 0, d], 0.4*d)
par = np.array([(-1)**l for l, m in LM])
assert np.abs(project([0, 0, -d], 0.4*d)-np.outer(par, par)*closed).max() < 1e-9
named = {'ss sigma': (0, 0, 0, -2), 'sp sigma': (0, 1, 0, 2*sqrt(3)), 'pp sigma': (1, 1, 0, 12),
         'pp pi': (1, 1, 1, -6), 'sd sigma': (0, 2, 0, -2*sqrt(5)),
         'pd sigma': (1, 2, 0, -6*sqrt(15)), 'pd pi': (1, 2, 1, 6*sqrt(5)),
         'dd sigma': (2, 2, 0, -60), 'dd pi': (2, 2, 1, 40), 'dd delta': (2, 2, 2, -10)}
coef = {}
for name, (lp, l, m, c) in named.items():
    coef[name] = Sz[LM.index((lp, m)), LM.index((l, m))]/(w/d)**(l+lp+1)
    assert abs(coef[name]-c) < 1e-8

# ---- oblique bond: symmetry, projector form, zero trace
Q = np.zeros((5, 3, 3))          # order xy, yz, 3z^2-r^2, xz, x^2-y^2
for a, (i, j) in {0: (0, 1), 1: (1, 2), 3: (0, 2)}.items():
    Q[a, i, j] = Q[a, j, i] = 1/sqrt(2)
Q[2] = np.diag([-1, -1, 2])/sqrt(6); Q[4] = np.diag([1, -1, 0])/sqrt(2)
assert np.abs(sqrt(15/(8*pi))*np.einsum('aij,pi,pj->ap', Q, nv, nv)-Yg[4:9]).max() < 1e-12
def dd_dir(v):
    n = v/np.linalg.norm(v, axis=1)[:, None]
    Qn = np.einsum('aij,pj->pai', Q, n)
    s = np.einsum('pai,pi->pa', Qn, n)
    ss = s[:, :, None]*s[:, None, :]
    Psig = 1.5*ss; Ppi = 2*(np.einsum('pai,pbi->pab', Qn, Qn)-ss)
    return s_axial(2, 2, 0)*Psig+s_axial(2, 2, 1)*Ppi+s_axial(2, 2, 2)*(np.eye(5)-Psig-Ppi)
n = np.array([0.3, -0.5, 0.7]); n /= np.linalg.norm(n)
So = project(d*n, 0.4*d)
assert np.abs(So-project(-d*n, 0.4*d).T).max() < 1e-9
assert np.abs(So[4:9, 4:9]-dd_dir(n[None])[0]*(w/d)**5).max() < 1e-9
nyzx = n[[1, 2, 0]]
assert np.abs(So[1:4, 1:4]-6*(3*np.outer(nyzx, nyzx)-np.eye(3))*(w/d)**3).max() < 1e-9
assert abs(np.trace(So[1:4, 1:4])) < 1e-9 and abs(np.trace(So[4:9, 4:9])) < 1e-9

# ---- the expansion converges inside the bond length and diverges outside
def expansion_error(l, m, v, lmax):
    rv = np.linalg.norm(v); t = v-np.array([0, 0, d])
    exact = (np.linalg.norm(t)/w)**(-l-1)*real_y(l, m, t)
    ser = -sum((rv/w)**k*real_y(k, m, v)/(2*(2*k+1))*s_axial(k, l, m, w/d)
               for k in range(abs(m), lmax+1))
    return abs(ser-exact)
assert expansion_error(2, 1, 0.5*d*n, 60) < 1e-9
far = np.array([0, 0, -1.3*d])
assert expansion_error(2, 0, far, 40) > 100*expansion_error(2, 0, far, 10) > 1

# ---- (P-S)c = P e0 with D infinite: two conducting spheres of radius w=1 at unit potential
dist, lm = 3.0, 25
B = np.array([[s_axial(a, b, 0, 1/dist) for b in range(lm+1)] for a in range(lm+1)])
Pd = np.diag([2.0*(2*l+1) for l in range(lm+1)])
rhs = np.zeros(2*lm+2); rhs[0] = rhs[lm+1] = 2.0
charge = np.linalg.solve(np.block([[Pd, -B], [-B.T, Pd]]), rhs)[0]
qi, xi, images = 1.0, 0.0, 0.0
for _ in range(200):
    images += qi
    qi, xi = -qi/(dist-xi), 1/(dist-xi)
assert abs(charge-images) < 1e-9
print(f"two spheres d/w=3: charge from P-S = {charge:.9f}, from images = {images:.9f} (w*V)")

# ---- fcc canonical d bands, lengths in units of the cubic constant a
wa = (3/(16*pi))**(1/3); wd = wa*sqrt(2)
def cube(M):
    t = np.arange(-M, M+1)
    return np.stack(np.meshgrid(t, t, t, indexing='ij'), -1).reshape(-1, 3)
pts = cube(32); pts = pts[pts.sum(1) % 2 == 0]/2.0
Rn = np.linalg.norm(pts, axis=1); keep = (Rn > 0) & (Rn <= 16.0)
R, Rn = pts[keep], Rn[keep]
SR = dd_dir(R)*((wa/Rn)**5)[:, None, None]
G = cube(7); G = G[(G[:, 0] % 2 == G[:, 1] % 2) & (G[:, 1] % 2 == G[:, 2] % 2)]
G = 2*pi*G[np.linalg.norm(G, axis=1) <= 7.0]
near = Rn <= 4.0
Rs, Ss, Ls = R[near], SR[near].reshape(-1, 25), Rn[near]
def ewald(k, eta=2.3):
    out = ((np.cos(Rs@k)*gammaincc(4.5, (eta*Ls)**2))@Ss).reshape(5, 5)
    q = G+k; q2 = (q*q).sum(1); ok = q2 > 1e-12; q, q2 = q[ok], q2[ok]
    f = 4*pi**1.5/(4*gamma(4.5))*wa**5*q2*np.exp(-q2/(4*eta**2))   # leading 4 = 1/cell volume
    return out+np.einsum('p,pab->ab', f, dd_dir(q))
kp = {'Gamma': np.zeros(3), 'X': 2*pi*np.array([0, 0, 1.0]), 'L': pi*np.ones(3),
      'generic': 2*pi*np.array([0.13, 0.31, 0.57])}
for k in kp.values():
    assert np.abs(ewald(k, 2.0)-ewald(k, 2.6)).max() < 1e-8
    direct = np.einsum('p,pab->ab', np.cos(R@k), SR)
    assert np.abs(direct-ewald(k)).max() < 2e-3      # sharp cutoff at 16 a limits the direct sum
sh1 = SR[np.abs(Rn-sqrt(0.5)) < 1e-9].sum(0); sh2 = SR[np.abs(Rn-1) < 1e-9].sum(0)
assert np.allclose(sh1, np.diag([-70, -70, 105, -70, 105])*wd**5, atol=1e-10)
assert np.allclose(sh2, np.diag([140, 140, -210, 140, -210])*wa**5, atol=1e-10)
N = 12
bvec = 2*pi*np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
t = np.arange(-N//2, N//2)/N
mesh = np.stack(np.meshgrid(t, t, t, indexing='ij'), -1).reshape(-1, 3)@bvec
ev = np.array([np.linalg.eigvalsh(ewald(k)) for k in mesh])
assert np.abs(ev.sum(1)).max() < 1e-9
sum10 = ((wa/Rn)**10).sum()
m2 = (ev**2).mean()
assert abs(m2/(1400*sum10)-1) < 1e-3                 # finite mesh aliases distant shells

print(f"fcc: w/a = {wa:.5f}, w/d = {wd:.5f}, (w/d)^5 = {wd**5:.6f}, (w/a)^5 = {wa**5:.6f}")
for name, (lp, l, m, c) in named.items():
    print(f"{name}: coefficient by quadrature = {coef[name]:.5f}, power {l+lp+1}, "
          f"fcc nn value = {s_axial(lp, l, m, wd):.4f}")
SG = ewald(kp['Gamma'])
print(f"Gamma t2g: shell 1 = {sh1[0,0]:.4f}, shell 2 = {sh2[0,0]:.4f}, "
      f"both = {sh1[0,0]+sh2[0,0]:.4f}, full = {SG[0,0]:.4f}")
print(f"Gamma eg: shell 1 = {sh1[2,2]:.4f}, shell 2 = {sh2[2,2]:.4f}, "
      f"both = {sh1[2,2]+sh2[2,2]:.4f}, full = {SG[2,2]:.4f}")
for name in ('X', 'L'):
    print(f"canonical d levels at {name}:", " ".join(f"{e:.3f}" for e in np.linalg.eigvalsh(ewald(kp[name]))))
lo, hi = ev.min(), ev.max()
print(f"{N}^3 mesh: lowest = {lo:.3f}, highest = {hi:.3f}, width = {hi-lo:.3f} (dimensionless)")
print(f"sum (w/R)^10 = {sum10:.6f}, first shell = {12*wd**10:.6f}, share = {12*wd**10/sum10:.4f}")
print(f"second moment: formula = {1400*sum10:.3f}, mesh = {m2:.3f}, rms = {sqrt(1400*sum10):.3f}")
wm, mu = 2.5, 8.0
delta = 1/(mu*wm**2); ry = physical_constants['Rydberg constant times hc in eV'][0]
print(f"model: w = {wm} bohr, mu = {mu}, Delta = {delta:.4f} Ry")
print(f"model: a = {wm/wa:.4f} bohr, d = {wm/wd:.4f} bohr")
print("model nn hopping dd sigma, pi, delta =",
      " ".join(f"{delta*s_axial(2, 2, m, wd):.5f}" for m in range(3)), "Ry")
print(f"model Gamma levels from C: t2g = {delta*SG[0,0]:.4f} Ry, eg = {delta*SG[2,2]:.4f} Ry")
print(f"model band edges from C: {delta*lo:.4f} Ry, {delta*hi:.4f} Ry")
print(f"model rms width = {delta*sqrt(1400*sum10):.4f} Ry")
print(f"model d bandwidth = {delta*(hi-lo):.4f} Ry = {delta*(hi-lo)*ry:.3f} eV (1 Ry = {ry:.4f} eV)")
print("finished without a failed check")
```

Printed output:

```
free electrons l=0: centre x=kw = 1.5708, (dP/dE)/w^2 = 1.000000
free electrons l=1: centre x=kw = 3.1416, (dP/dE)/w^2 = 1.000000
free electrons l=2: centre x=kw = 4.4934, (dP/dE)/w^2 = 1.000000
free electrons l=3: centre x=kw = 5.7635, (dP/dE)/w^2 = 1.000000
two spheres d/w=3: charge from P-S = 0.757204375, from images = 0.757204375 (w*V)
fcc: w/a = 0.39080, w/d = 0.55267, (w/d)^5 = 0.051562, (w/a)^5 = 0.009115
ss sigma: coefficient by quadrature = -2.00000, power 1, fcc nn value = -1.1053
sp sigma: coefficient by quadrature = 3.46410, power 2, fcc nn value = 1.0581
pp sigma: coefficient by quadrature = 12.00000, power 3, fcc nn value = 2.0257
pp pi: coefficient by quadrature = -6.00000, power 3, fcc nn value = -1.0129
sd sigma: coefficient by quadrature = -4.47214, power 3, fcc nn value = -0.7549
pd sigma: coefficient by quadrature = -23.23790, power 4, fcc nn value = -2.1680
pd pi: coefficient by quadrature = 13.41641, power 4, fcc nn value = 1.2517
dd sigma: coefficient by quadrature = -60.00000, power 5, fcc nn value = -3.0937
dd pi: coefficient by quadrature = 40.00000, power 5, fcc nn value = 2.0625
dd delta: coefficient by quadrature = -10.00000, power 5, fcc nn value = -0.5156
Gamma t2g: shell 1 = -3.6093, shell 2 = 1.2761, both = -2.3332, full = -2.7438
Gamma eg: shell 1 = 5.4140, shell 2 = -1.9141, both = 3.4998, full = 4.1158
canonical d levels at X: -16.404 -14.595 9.127 10.936 10.936
canonical d levels at L: -12.915 -3.058 -3.058 9.516 9.516
12^3 mesh: lowest = -16.404, highest = 10.940, width = 27.344 (dimensionless)
sum (w/R)^10 = 0.032731, first shell = 0.031903, share = 0.9747
second moment: formula = 45.823, mesh = 45.823, rms = 6.769
model: w = 2.5 bohr, mu = 8.0, Delta = 0.0200 Ry
model: a = 6.3972 bohr, d = 4.5235 bohr
model nn hopping dd sigma, pi, delta = -0.06187 0.04125 -0.01031 Ry
model Gamma levels from C: t2g = -0.0549 Ry, eg = 0.0823 Ry
model band edges from C: -0.3281 Ry, 0.2188 Ry
model rms width = 0.1354 Ry
model d bandwidth = 0.5469 Ry = 7.441 eV (1 Ry = 13.6057 eV)
finished without a failed check
```
